**Orbital character of the silicon valence edge under (001) biaxial tension**

The program tests w = ½[1 + (D + Δ/3)/S], with S² = D² + 2DΔ/3 + Δ², for the p_z weight of the top valence pair at k = 0. Here D is the strain-induced energy of p_z above p_x and p_y, and Δ is the spin-orbit splitting. Assertions compare the derived levels, weights, split-off shares and limits with diagonalization of a six-band matrix built from angular-momentum operators, except that the strong-tension limit of the split-off share is evaluated from its formula. Further assertions check the elastic relaxation, the heavy-hole edge under compression, the strains for chosen weights, and the confinement formula against a finite-difference well. For the rough silicon parameters used, the weight rises from 0.678 at 0.01 % tension to 0.977 at 1 % and 0.997 at 3 %. A bulk six-band Boltzmann average at 1 % and 300 K gives a mean p_z weight of 0.80 for all holes, although 98.3 % of them are in the top band. The band-edge composition is therefore not the thermal average.

## Numerical check

```python
"""Silicon valence edge under (001) biaxial tension.
Result under test: the top Kramers pair at k = 0 has p_z weight
    w = (1 + (D + so/3)/S)/2,   S = sqrt(D^2 + 2*D*so/3 + so^2),
rising from 2/3 (weak tension) toward 1 (strong tension).
D  = 3*b*(ezz-exx): p_z energy above p_x, p_y without spin-orbit (eV)
so = spin-orbit splitting (eV); b = tetragonal deformation potential (eV)
exx = eyy = in-plane strain, ezz = normal strain for a free (001) face.
Electron energies; the common hydrostatic shift is left out.
Basis: (p_x, p_y, p_z) times (spin up, spin down).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Rough typical silicon parameters and the example film
b, so = -2.2, 0.044
C11, C12 = 166.0, 64.0                  # GPa
g1, g2, g3 = 4.29, 0.34, 1.45           # Luttinger parameters
strain, thickness, temperature = 0.01, 10.0, 300.0   # -, nm, K
b_spread = 0.2                          # eV
kT = const.k * temperature / const.e
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2

# Angular momentum matrices
L = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, k], L[i, k, j] = -1j, 1j
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], complex)
I2, I3 = np.eye(2), np.eye(3)
LS = sum(np.kron(L[i], spin[i]) for i in range(3))
J = [np.kron(L[i], I2) + np.kron(I3, spin[i]) for i in range(3)]


def normal_strain(e):
    return -2 * C12 / C11 * e


def splitting(e, b_value=b):
    return 3 * b_value * (normal_strain(e) - e)


def hamiltonian(e, b_value=b):
    """Six-band matrix at k = 0 from the rotational invariants."""
    eps = [e, e, normal_strain(e)]
    orbital = sum(-3 * b_value * (L[i] @ L[i] - 2 * I3 / 3) * eps[i]
                  for i in range(3))
    return np.kron(orbital, I2) + 2 * so / 3 * LS


def top_pair(H):
    """Energy and mean p_z weight of the highest Kramers pair."""
    E, V = np.linalg.eigh(H)
    return E[-1], np.sum(abs(V[4:6, -2:])**2) / 2


def root(D):
    return np.sqrt(D**2 + 2 * D * so / 3 + so**2)


def weight_formula(D):
    return 0.5 * (1 + (D + so / 3) / root(D))


def admixture_formula(D):
    return 0.5 * (1 - (so + D / 3) / root(D))


# Elastic relaxation from the energy minimum
def elastic(ezz, e=strain):
    return C11 * (2 * e**2 + ezz**2) / 2 + C12 * (e**2 + 2 * e * ezz)


relaxed = minimize_scalar(lambda y: elastic(y * strain) / strain**2)
assert abs(relaxed.x * strain - normal_strain(strain)) < 1e-7
modulus = C11 + C12 - 2 * C12**2 / C11
assert abs(relaxed.fun - modulus) < 1e-6 * modulus

# Coupled-basis states from diagonalizing J^2 and J_z together
J2 = sum(m @ m for m in J)
val, vec = np.linalg.eigh(J2 + 0.1 * J[2])


def coupled_state(j, m):
    n = np.argmin(abs(val - (j * (j + 1) + 0.1 * m)))
    return vec[:, n]


HH, LH, SO = (coupled_state(1.5, 1.5), coupled_state(1.5, 0.5),
              coupled_state(0.5, 0.5))
pz_up = np.zeros(6, complex)
pz_up[4] = 1
pplus_down = np.zeros(6, complex)
pplus_down[1], pplus_down[3] = -1 / np.sqrt(2), -1j / np.sqrt(2)

for e in [1e-4, 1e-3, 4e-3, 1e-2, 3e-2]:
    H, D, S = hamiltonian(e), splitting(e), root(splitting(e))
    E, V = np.linalg.eigh(H)
    levels = np.sort([(D - so) / 6 - S / 2, (so - D) / 3,
                      (D - so) / 6 + S / 2])
    assert np.allclose(E, np.repeat(levels, 2), atol=1e-12)
    assert abs(top_pair(H)[1] - weight_formula(D)) < 1e-10
    # both forms of the two-state block, and its isolation from HH
    B = np.array([pz_up, pplus_down]).T
    block = np.array([[2*D/3, np.sqrt(2)*so/3],
                      [np.sqrt(2)*so/3, -(D + so)/3]])
    assert np.allclose(B.conj().T @ H @ B, block, atol=1e-12)
    assert abs(np.vdot(LH, H @ LH) - (so + D) / 3) < 1e-12
    assert abs(np.vdot(SO, H @ SO) + 2 * so / 3) < 1e-12
    assert abs(abs(np.vdot(LH, H @ SO)) - np.sqrt(2)*D/3) < 1e-12
    assert np.allclose(H @ HH, (so - D) / 3 * HH, atol=1e-12)
    # split-off share: total j = 1/2 weight of the top pair
    proj = (3.75 * np.eye(6) - J2) / 3
    share = np.trace(V[:, -2:].conj().T @ proj @ V[:, -2:]).real / 2
    assert abs(share - admixture_formula(D)) < 1e-10
    # weight from the slope of the energy
    h = 1e-3 * e
    slope = ((top_pair(hamiltonian(e + h))[0]
              - top_pair(hamiltonian(e - h))[0])
             / (splitting(e + h) - splitting(e - h)))
    assert abs(slope + 1 / 3 - weight_formula(D)) < 1e-5
    # growth rate of the weight with x = D/so
    rate = ((top_pair(hamiltonian(e + h))[1]
             - top_pair(hamiltonian(e - h))[1]) * so
            / (splitting(e + h) - splitting(e - h)))
    x = D / so
    assert abs(rate / (4/9 / (x*x + 2*x/3 + 1)**1.5) - 1) < 1e-4

# Limits at chosen D/so: split-off share from its formula,
# the others from diagonalization
per_strain = splitting(1.0)


def at_ratio(x):
    return top_pair(hamiltonian(x * so / per_strain))


assert abs((at_ratio(1e-4)[1] - 2 / 3) / 1e-4 - 4 / 9) < 1e-3
assert abs((1 - at_ratio(300)[1]) * 9 * 300**2 / 2 - 1) < 5e-3
assert abs(admixture_formula(1e4 * so) - 1 / 3) < 1e-3
for x, limit in [(1e-4, 2e-4 / 3), (300, 300 - 1 / 3)]:
    gap = at_ratio(x)[0] / so - (1 - x) / 3
    assert abs(gap / limit - 1) < 1e-3
# Compression puts the heavy hole, without p_z, on top
E_comp, w_comp = top_pair(hamiltonian(-strain))
assert w_comp < 1e-12
assert abs(E_comp - (so - splitting(-strain)) / 3) < 1e-12

# Strain needed for a chosen weight
targets = []
for w in [0.90, 0.95, 0.99]:
    found = brentq(lambda e: top_pair(hamiltonian(e))[1] - w, 1e-5, 0.1)
    x = -1/3 + np.sqrt(2)/3 * (2*w - 1) / np.sqrt(w * (1 - w))
    assert abs(found - x * so / per_strain) < 1e-8
    targets.append((w, x, found))

# Finite wave vector: six-band k.p matrices, k in 1/nm
cL, cM, cN = -(g1 + 4 * g2), -(g1 - 2 * g2), -6 * g3


def kp(kvec):
    K = cN * kvec[:, :, None] * kvec[:, None, :]
    k2 = np.sum(kvec**2, axis=1)
    for i in range(3):
        K[:, i, i] = cM * k2 + (cL - cM) * kvec[:, i]**2
    n = len(kvec)
    return kin * np.einsum('nij,ab->niajb', K, I2).reshape(n, 6, 6)


q = 0.01
for direction, inverse_mass in [([0, 0, 1], g1 - 2 * g2),
                                ([1, 1, 1], g1 - 2 * g3)]:
    u = np.array(direction, float)
    u *= q / np.linalg.norm(u)
    E = np.linalg.eigvalsh(hamiltonian(0.0) + kp(u[None, :])[0])
    assert abs((so / 3 - E[-1]) / (kin * q * q) / inverse_mass - 1) < 1e-6


def thermal(n, kmax):
    """Boltzmann hole average over one octant of k space."""
    dk = kmax / n
    g = (np.arange(n) + 0.5) * dk
    pts = np.stack(np.meshgrid(g, g, g, indexing='ij'), -1).reshape(-1, 3)
    E, V = np.linalg.eigh(hamiltonian(strain) + kp(pts))
    f = np.exp((E - top_pair(hamiltonian(strain))[0]) / kT)
    pz = np.sum(abs(V[:, 4:6, :])**2, axis=1)
    density = 8 * dk**3 * f.sum() / (2 * np.pi)**3 * 1e21
    return np.array([np.sum(f * pz) / f.sum(),
                     f[:, -2:].sum() / f.sum(), density])


coarse, fine = thermal(22, 2.8), thermal(36, 3.4)
assert np.all(abs(coarse / fine - 1) < 0.01)

# Film with hard walls at zero in-plane k
D0 = splitting(strain)
D_film = D0 - 6 * g2 * kin * (np.pi / thickness)**2
n = 80
step = thickness / (n + 1)
lap = (2*np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / step**2
Kz = kp(np.array([[0.0, 0.0, 1.0]]))[0]
E, V = np.linalg.eigh(np.kron(np.eye(n), hamiltonian(strain))
                      + np.kron(lap, Kz))
V = V[:, -2:].reshape(n, 6, 2)
w_film = np.sum(abs(V[:, 4:6, :])**2) / 2
assert D_film > 0 and abs(w_film - weight_formula(D_film)) < 1e-4

# Printed results
E0, w0 = top_pair(hamiltonian(strain))
E_all = np.linalg.eigvalsh(hamiltonian(strain))
print(f"Input b = {b:.2f} eV, spin-orbit splitting = {so*1e3:.1f} meV")
print(f"Input C11 = {C11:.0f} GPa, C12 = {C12:.0f} GPa")
print(f"Input Luttinger parameters = {g1:.2f}, {g2:.2f}, {g3:.2f}")
print(f"Input film thickness = {thickness:.1f} nm, T = {temperature:.0f} K")
print(f"In-plane strain = {strain*100:.2f} %")
print(f"Normal strain = {normal_strain(strain)*100:.3f} %")
print(f"Biaxial modulus = {modulus:.1f} GPa")
print(f"In-plane stress = {modulus*strain:.2f} GPa")
print(f"D per unit strain = {per_strain:.2f} eV")
print(f"D = {D0*1e3:.1f} meV, D/so = {D0/so:.3f}")
print(f"S = {root(D0)*1e3:.1f} meV")
print(f"Top level = {E0*1e3:.1f} meV")
print(f"Heavy-hole level = {E_all[2]*1e3:.1f} meV")
print(f"Lowest level = {E_all[0]*1e3:.1f} meV")
print(f"Top minus heavy hole = {(E0-E_all[2])*1e3:.1f} meV")
print(f"p_z weight of top pair = {w0:.4f}")
print(f"Split-off share of top pair = {admixture_formula(D0):.4f}")
print(f"p_z weight at 1 % compression = {abs(w_comp):.4f}")
print("strain %   D meV    D/so   p_z weight  split-off  top-HH meV")
for e in [1e-4, 1e-3, 2e-3, 5e-3, 1e-2, 2e-2, 3e-2]:
    D = splitting(e)
    Et, wt = top_pair(hamiltonian(e))
    print(f"{e*100:7.2f} {D*1e3:8.2f} {D/so:7.3f} {wt:10.4f}"
          f" {admixture_formula(D):10.4f} {(Et-(so-D)/3)*1e3:10.2f}")
for w, x, e in targets:
    print(f"Weight {w:.2f} needs D/so = {x:.3f}, strain = {e*100:.3f} %")
for change in [b_spread, -b_spread]:
    wb = top_pair(hamiltonian(strain, b + change))[1]
    print(f"p_z weight with b = {b+change:.2f} eV: {wb:.4f}")
print(f"Film: D lowered by {(D0-D_film)*1e3:.2f} meV")
print(f"Film: p_z weight = {w_film:.4f}")
print(f"Thermal energy kT = {kT*1e3:.2f} meV")
print(f"Thermal mean p_z weight, all holes = {fine[0]:.4f}")
print(f"  shift with mesh and cutoff = {fine[0]-coarse[0]:.1e}")
print(f"Share of holes in top sheet = {fine[1]:.4f}")
print(f"  shift with mesh and cutoff = {fine[1]-coarse[1]:.1e}")
print(f"Effective density of states = {fine[2]:.2e} cm^-3")
print(f"  relative shift = {fine[2]/coarse[2]-1:.1e}")
print("OK")
```

Running it gives:

```
Input b = -2.20 eV, spin-orbit splitting = 44.0 meV
Input C11 = 166 GPa, C12 = 64 GPa
Input Luttinger parameters = 4.29, 0.34, 1.45
Input film thickness = 10.0 nm, T = 300 K
In-plane strain = 1.00 %
Normal strain = -0.771 %
Biaxial modulus = 180.7 GPa
In-plane stress = 1.81 GPa
D per unit strain = 11.69 eV
D = 116.9 meV, D/so = 2.657
S = 137.9 meV
Top level = 81.1 meV
Heavy-hole level = -24.3 meV
Lowest level = -56.8 meV
Top minus heavy hole = 105.4 meV
p_z weight of top pair = 0.9769
Split-off share of top pair = 0.1993
p_z weight at 1 % compression = 0.0000
strain %   D meV    D/so   p_z weight  split-off  top-HH meV
   0.01     1.17   0.027     0.6783     0.0002       0.79
   0.10    11.69   0.266     0.7681     0.0127       8.42
   0.20    23.38   0.531     0.8380     0.0399      17.83
   0.50    58.45   1.328     0.9349     0.1224      49.25
   1.00   116.89   2.657     0.9769     0.1993     105.42
   2.00   233.78   5.313     0.9932     0.2580     220.84
   3.00   350.67   7.970     0.9968     0.2812     337.18
Weight 0.90 needs D/so = 0.924, strain = 0.348 %
Weight 0.95 needs D/so = 1.613, strain = 0.607 %
Weight 0.99 needs D/so = 4.310, strain = 1.622 %
p_z weight with b = -2.00 eV: 0.9729
p_z weight with b = -2.40 eV: 0.9800
Film: D lowered by 7.67 meV
Film: p_z weight = 0.9741
Thermal energy kT = 25.85 meV
Thermal mean p_z weight, all holes = 0.7951
  shift with mesh and cutoff = -9.4e-05
Share of holes in top sheet = 0.9831
  shift with mesh and cutoff = 5.1e-06
Effective density of states = 6.41e+18 cm^-3
  relative shift = 3.1e-04
OK
```
